# Multipole focusing of polar molecules and the inversion-splitting aberration of ND3: a numerical check

```python
"""Focusing of polar molecules by electrostatic multipole guides.

Result under test: a hexapole is a harmonic lens for W = mu_eff*F, a quadrupole
for W = a*F^2/2. With an axial source at the entrance and its first image at the exit,
  V_hex  = pi^2 E r0^3 / (3 mu_eff L^2),  V_quad = (pi r0^2/L) sqrt(E/(2a)).
For W = sqrt(delta^2 + (mu_eff F)^2) these are multiplied by G^2 and H, which
depend on the entrance slope of the ray.
Symbols: F field, V electrode voltage (+V and -V), r0 inner radius, L length,
E longitudinal kinetic energy, delta half the inversion splitting, B rotational
constant. Units: eV, angstrom, volt (elementary charge = 1).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import eval_jacobi, gamma

# Rough two-figure sizes for ND3
dipole = 0.31            # e angstrom
splitting = 6.6e-6       # eV
rot_const = 6.4e-4       # eV
mass_u = 20.0            # atomic mass units
# Round choices for beam and guide
energy = 0.01            # eV
radius = 3.0e7           # angstrom
length = 2.0e9           # angstrom
slopes = [0.005, 0.01, 0.02, 0.04]
delta = splitting / 2

# ---------- multipole fields and forces, from the potential ----------
def potential(x, y, n):
    return ((x + 1j * y) ** n).real

def field_vector(x, y, n, h=1e-3):
    return -np.array([potential(x + h, y, n) - potential(x - h, y, n),
                      potential(x, y + h, n) - potential(x, y - h, n)]) / (2 * h)

def gradient_of_power(x, y, n, p, h=1e-3):
    def w(u, v):
        return np.linalg.norm(field_vector(u, v, n)) ** p
    return np.array([w(x + h, y) - w(x - h, y),
                     w(x, y + h) - w(x, y - h)]) / (2 * h)

for x, y in [(0.3, 0.5), (-0.6, 0.2), (0.1, -0.7)]:
    r = np.hypot(x, y)
    for n in (2, 3):
        size = np.linalg.norm(field_vector(x, y, n))
        assert abs(size - n * r ** (n - 1)) < 1e-5
        # across the axis: same direction for n = 3, reversed for n = 2
        assert np.allclose(field_vector(-x, -y, n),
                           (-1) ** (n - 1) * field_vector(x, y, n), atol=1e-9)
        # on one ray from the axis the field direction does not turn
        near = field_vector(0.5 * x, 0.5 * y, n)
        far = field_vector(x, y, n)
        assert abs(near[0] * far[1] - near[1] * far[0]) < 1e-5
    assert np.allclose(gradient_of_power(x, y, 3, 1), 6 * np.array([x, y]), atol=1e-4)
    assert np.allclose(gradient_of_power(x, y, 2, 2) / 2, 4 * np.array([x, y]), atol=1e-4)

# ---------- ray tracing: rho = r/r0 against zeta = z/L ----------
def axis_event(z, y):
    return y[0]
axis_event.terminal = True
axis_event.direction = -1

def turning_event(z, y):
    return y[1]
turning_event.direction = -1

def trace(force, start_slope):
    """Return the next axis crossing and the turning radius."""
    sol = solve_ivp(lambda z, y: [y[1], -force(y[0])], (0, 50), [0.0, start_slope],
                    method="DOP853", rtol=1e-9, atol=1e-12,
                    events=[axis_event, turning_event])
    return sol.t_events[0][0], sol.y_events[1][0][0]

# only p(n-1) = 2 gives a crossing point that does not depend on the slope
for p, n in [(1, 2), (1, 3), (2, 2), (2, 3)]:
    power = p * (n - 1)
    def power_force(q, power=power):
        return power * np.sign(q) * abs(q) ** (power - 1)
    ratio = trace(power_force, 1.0)[0] / trace(power_force, 0.5)[0]
    assert (abs(ratio - 1) < 1e-6) == (power == 2)

def guide_trace(n, voltage, slope, stark_slope):
    """stark_slope(F) = dW/dF; n = 2 quadrupole, n = 3 hexapole."""
    scale = length ** 2 / (2 * energy * radius ** 2)
    def force(q):
        field = n * voltage * q ** (n - 1) / radius
        return scale * stark_slope(field) * n * (n - 1) * voltage * q ** (n - 2) / radius
    return trace(force, slope * length / radius)

# ---------- symmetric top with K = M = 1 and inversion ----------
X = sp.symbols("X")
for J in range(1, 5):
    f = (1 + X) * sp.jacobi(J - 1, 0, 2, X)
    residual = -sp.diff((1 - X**2) * sp.diff(f, X), X) + 2 * f / (1 + X) - J * (J + 1) * f
    assert sp.simplify(residual) == 0

J_max = 6
nodes, weights = np.polynomial.legendre.leggauss(40)
tops = np.array([(1 + nodes) * eval_jacobi(J - 1, 0, 2, nodes) for J in range(1, J_max + 1)])
tops /= np.sqrt((tops**2 * weights).sum(axis=1))[:, None]
assert np.allclose((tops * weights) @ tops.T, np.eye(J_max), atol=1e-12)
cosine = (tops * weights * nodes) @ tops.T
for J in range(1, J_max + 1):
    assert abs(cosine[J - 1, J - 1] - 1 / (J * (J + 1))) < 1e-12
mu_eff = dipole / 2

flip = np.array([[0.0, 1.0], [1.0, 0.0]])
inversion = np.diag([-delta, delta])

def upper_branch(fields, number_of_J):
    """Upper J = 1 inversion level by diagonalization, rotational energy removed."""
    J = np.arange(1, number_of_J + 1)
    h0 = np.kron(np.diag(rot_const * (J * (J + 1) - 2)), np.eye(2))
    h0 = h0 + np.kron(np.eye(number_of_J), inversion)
    h1 = -dipole * np.kron(cosine[:number_of_J, :number_of_J], flip)
    return np.linalg.eigvalsh(h0 + np.asarray(fields)[:, None, None] * h1)[:, 1]

field_grid = np.linspace(-2e-4, 2e-4, 1601)
doublet_slope = CubicSpline(field_grid, upper_branch(field_grid, 1)).derivative()
full_slope = CubicSpline(field_grid, upper_branch(field_grid, J_max)).derivative()

def transverse(slope):
    return energy * slope ** 2

def stark_at_turning(slope):
    return np.sqrt(transverse(slope) * (transverse(slope) + splitting))

field_max = stark_at_turning(slopes[-1]) / mu_eff
doublet_energy = np.sqrt(delta**2 + (mu_eff * field_max) ** 2)
full_energy = upper_branch([field_max], J_max)[0]
mixing_shift = full_energy - doublet_energy
mixing_formula = -3 * (dipole * field_max) ** 2 / (80 * rot_const)
assert abs(mixing_shift / mixing_formula - 1) < 0.03   # higher orders in mu*F/B

# ---------- harmonic focusing voltages ----------
V_hex = np.pi**2 * energy * radius**3 / (3 * mu_eff * length**2)
curvature = mu_eff**2 / delta
V_quad = np.pi * radius**2 / length * np.sqrt(energy / (2 * curvature))
for s in slopes:
    assert abs(guide_trace(3, V_hex, s, lambda F: mu_eff)[0] - 1) < 1e-6
    assert abs(guide_trace(2, V_quad, s, lambda F: curvature * F)[0] - 1) < 1e-6

# ---------- period factors with the inversion splitting ----------
def G(b):
    def integrand(t):
        q = np.sin(t) ** 2
        return np.sqrt((np.sqrt(1 + b * b) + np.sqrt(b * b + q * q)) / (1 + q))
    breaks = [np.sqrt(b), 5 * np.sqrt(b)] if b < 0.05 else None
    return 2 / np.pi * quad(integrand, 0, np.pi / 2, points=breaks,
                            epsabs=1e-13, epsrel=1e-12, limit=200)[0]

def H(energy_ratio):
    u2 = (1 + energy_ratio) ** 2 - 1
    def integrand(t):
        return np.sqrt((np.sqrt(1 + u2) + np.sqrt(1 + u2 * np.sin(t) ** 2)) / 2)
    return 2 / np.pi * quad(integrand, 0, np.pi / 2, epsabs=1e-13, epsrel=1e-12)[0]

I_closed = gamma(0.25) ** 2 / (3 * np.sqrt(np.pi))
I_numeric = 2 * quad(lambda x: 1 / (np.sqrt(1 + x**4) + x * x), 0, np.inf)[0]
assert abs(I_closed - I_numeric) < 1e-7
for eta in (1e-3, 1e-4):
    excess = G(eta / np.sqrt(1 - eta**2)) - 1
    assert abs(excess / (I_closed / (2 * np.pi) * eta**1.5) - 1) < 10 * eta
paraxial_factor = 8 / np.pi**2 * (gamma(0.25) ** 2 / (4 * np.sqrt(2 * np.pi))) ** 2
assert abs(G(1e3) ** 2 / 1e3 / paraxial_factor - 1) < 1e-4
assert abs((H(1e-3) - 1) / (3e-3 / 8) - 1) < 1e-2

def solve_voltage(n, guess, slope, stark_slope):
    return brentq(lambda v: guide_trace(n, v, slope, stark_slope)[0] - 1,
                  0.8 * guess, 1.25 * guess, xtol=1e-5, rtol=1e-9)

rows = []
for s in slopes:
    b = delta / stark_at_turning(s)
    v_hex = V_hex * G(b) ** 2
    v_quad = V_quad * H(transverse(s) / delta)
    assert abs(solve_voltage(3, v_hex, s, doublet_slope) / v_hex - 1) < 1e-5
    assert abs(solve_voltage(2, v_quad, s, doublet_slope) / v_quad - 1) < 1e-5
    v_full = solve_voltage(3, v_hex, s, full_slope)
    assert 0 < v_full / v_hex - 1 < 0.03
    turn_hex = np.sqrt(stark_at_turning(s) * radius**3 / (3 * mu_eff * v_hex))
    turn_quad = stark_at_turning(s) * radius**2 / (2 * mu_eff * v_quad)
    assert abs(guide_trace(3, v_hex, s, doublet_slope)[1] * radius / turn_hex - 1) < 1e-5
    assert abs(guide_trace(2, v_quad, s, doublet_slope)[1] * radius / turn_quad - 1) < 1e-5
    assert max(turn_hex, turn_quad) < radius
    rows.append((s, b, v_hex, v_full, turn_hex, v_quad, turn_quad))

# one voltage, two slopes: the crossing point moves
V_set = rows[3][2]
crossing = length * G(rows[2][1]) / G(rows[3][1])
assert abs(guide_trace(3, V_set, slopes[2], doublet_slope)[0] * length / crossing - 1) < 1e-5

# ---------- adiabatic following of the doublet (delta = hbar = 1) ----------
def lower_population(duration, peak=5.0):
    def coupling(t):
        return peak * np.sin(np.pi * t / duration) ** 2
    def rhs(t, c):
        x = coupling(t)
        return [-1j * (-c[0] + x * c[1]), -1j * (x * c[0] + c[1])]
    times = np.linspace(0, duration, 301)
    sol = solve_ivp(rhs, (0, duration), np.array([0, 1], complex), method="DOP853",
                    t_eval=times, rtol=1e-9, atol=1e-11)
    pops = []
    for t, c in zip(times, sol.y.T):
        x = coupling(t)
        lower = np.linalg.eigh(np.array([[-1.0, x], [x, 1.0]]))[1][:, 0]
        pops.append(abs(lower @ c) ** 2)
    return max(pops), np.pi * peak / duration / 4

slow_pop, slow_ratio = lower_population(60.0)
fast_pop, fast_ratio = lower_population(0.5)
assert slow_pop < 4 * slow_ratio**2
assert fast_pop > 0.3

speed = np.sqrt(2 * energy * const.e / (mass_u * const.atomic_mass)) * 1e10
hbar_eVs = const.hbar / const.e
c_set = 3 * mu_eff * V_set / radius**3
rate_bound = 2 * c_set * rows[3][4] * speed * slopes[3]
beam_ratio = hbar_eVs * rate_bound / splitting**2
assert beam_ratio < 1e-3

# ---------- output ----------
hartree = const.physical_constants["Hartree energy in eV"][0]
print(f"ND3 dipole (rough input): {dipole:.2f} e angstrom")
print(f"ND3 inversion splitting 2 delta (rough input): {splitting:.1e} eV")
print(f"ND3 rotational constant B (rough input): {rot_const:.1e} eV")
print(f"ND3 mass (rough input): {mass_u:.0f} u")
print(f"longitudinal kinetic energy E: {energy:.3f} eV")
print(f"guide radius r0: {radius:.1e} angstrom; length L: {length:.1e} angstrom")
print(f"mean cosine for J=K=M=1: {cosine[0, 0]:.4f}; mu_eff: {mu_eff:.4f} e angstrom")
print(f"half splitting delta: {delta:.2e} eV")
print(f"hexapole voltage without splitting: {V_hex:.1f} V = {V_hex/hartree:.3f} a.u.")
print(f"quadrupole voltage, small slope: {V_quad:.1f} V = {V_quad/hartree:.3f} a.u.")
for s, b, v_hex, v_full, turn_hex, v_quad, turn_quad in rows:
    print(f"slope {s:.3f}: transverse energy {transverse(s):.3e} eV, b {b:.4f}, G {G(b):.5f}")
    print(f"  hexapole: {v_hex:.1f} V, ratio to no splitting {v_hex/V_hex:.4f}")
    print(f"  hexapole turning radius: {turn_hex:.3e} angstrom")
    print(f"  hexapole with J up to {J_max}: {v_full:.1f} V, change {100*(v_full/v_hex-1):.3f} %")
    print(f"  quadrupole: {v_quad:.1f} V, H {v_quad/V_quad:.4f}, turning {turn_quad:.3e} angstrom")
eta_last = delta / (transverse(slopes[3]) + delta)
print(f"integral I: {I_closed:.5f}; I/pi: {I_closed/np.pi:.5f}")
print(f"3/2-power estimate of voltage ratio, slope {slopes[3]}: {1+I_closed/np.pi*eta_last**1.5:.4f}")
print(f"paraxial limit of G^2/b: {paraxial_factor:.4f}")
print(f"field at turning radius, slope {slopes[3]}: {field_max:.3e} V/angstrom")
print(f"doublet energy there: {doublet_energy:.4e} eV")
print(f"shift by higher J there: {mixing_shift:.3e} eV; second order: {mixing_formula:.3e} eV")
print(f"hexapole set to {V_set:.1f} V: slope {slopes[2]} crosses at {crossing:.4e} angstrom")
print(f"  distance beyond L, if the guide continues: {crossing-length:.3e} angstrom")
print(f"beam speed: {speed:.3e} angstrom/s")
print(f"adiabatic ratio, upper bound in hexapole: {beam_ratio:.2e}")
print(f"slow test sweep: ratio {slow_ratio:.4f}, largest lower-state population {slow_pop:.2e}")
print(f"fast test sweep: ratio {fast_ratio:.2f}, largest lower-state population {fast_pop:.3f}")
print("tests ok")
```

Output:

```
ND3 dipole (rough input): 0.31 e angstrom
ND3 inversion splitting 2 delta (rough input): 6.6e-06 eV
ND3 rotational constant B (rough input): 6.4e-04 eV
ND3 mass (rough input): 20 u
longitudinal kinetic energy E: 0.010 eV
guide radius r0: 3.0e+07 angstrom; length L: 2.0e+09 angstrom
mean cosine for J=K=M=1: 0.5000; mu_eff: 0.1550 e angstrom
half splitting delta: 3.30e-06 eV
hexapole voltage without splitting: 1432.7 V = 52.650 a.u.
quadrupole voltage, small slope: 1171.6 V = 43.055 a.u.
slope 0.005: transverse energy 2.500e-07 eV, b 2.5217, G 1.92121
  hexapole: 5288.1 V, ratio to no splitting 3.6910
  hexapole turning radius: 3.791e+06 angstrom
  hexapole with J up to 6: 5292.7 V, change 0.087 %
  quadrupole: 1204.5 V, H 1.0281, turning 3.154e+06 angstrom
slope 0.010: transverse energy 1.000e-06 eV, b 1.1970, G 1.41662
  hexapole: 2875.1 V, ratio to no splitting 2.0068
  hexapole turning radius: 7.462e+06 angstrom
  hexapole with J up to 6: 2878.5 V, change 0.116 %
  quadrupole: 1298.9 V, H 1.1087, turning 6.162e+06 angstrom
slope 0.020: transverse energy 4.000e-06 eV, b 0.5068, G 1.13497
  hexapole: 1845.5 V, ratio to no splitting 1.2881
  hexapole turning radius: 1.431e+07 angstrom
  hexapole with J up to 6: 1849.7 V, change 0.230 %
  quadrupole: 1628.5 V, H 1.3900, turning 1.161e+07 angstrom
slope 0.040: transverse energy 1.600e-05 eV, b 0.1735, G 1.02826
  hexapole: 1514.8 V, ratio to no splitting 1.0573
  hexapole turning radius: 2.700e+07 angstrom
  hexapole with J up to 6: 1525.0 V, change 0.672 %
  quadrupole: 2573.0 V, H 2.1962, turning 2.146e+07 angstrom
integral I: 2.47210; I/pi: 0.78689
3/2-power estimate of voltage ratio, slope 0.04: 1.0556
paraxial limit of G^2/b: 1.3932
field at turning radius, slope 0.04: 1.227e-04 V/angstrom
doublet energy there: 1.9300e-05 eV
shift by higher J there: -8.520e-08 eV; second order: -8.475e-08 eV
hexapole set to 1514.8 V: slope 0.02 crosses at 2.2075e+09 angstrom
  distance beyond L, if the guide continues: 2.075e+08 angstrom
beam speed: 3.106e+12 angstrom/s
adiabatic ratio, upper bound in hexapole: 2.64e-06
slow test sweep: ratio 0.0654, largest lower-state population 1.05e-03
fast test sweep: ratio 7.85, largest lower-state population 0.869
tests ok
```
